# How Much of a Gaussian Implant Profile Lies Outside the Wafer?: a program that tests the result

```python
# Result under test: a Gaussian implant profile whose projected range R is
# 1.5 straggles s below the surface has 6.7 percent of its TOTAL area outside
# the wafer (x < 0).  Depth x is positive into the wafer; Q is the total area.
# r = R/s.  Lengths in nm, doses in cm^-2, concentrations in cm^-3.
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import gamma
from scipy.constants import physical_constants

NM_TO_CM = 1e-7
R, s, Q = 6.0, 4.0, 1e15
r = R / s


def profile(x, rng=R, strag=s, dose=Q):
    """Concentration in cm^-3 at depth x in nm."""
    peak_value = dose / (math.sqrt(2 * math.pi) * strag * NM_TO_CM)
    return peak_value * math.exp(-(x - rng) ** 2 / (2 * strag ** 2))


def area_fraction(a, b, rng=R, strag=s):
    """Share of the total area between depths a and b, by quadrature."""
    val = quad(lambda x: profile(x, rng, strag, 1.0), a, b,
               epsabs=1e-3, epsrel=1e-11)[0]
    return val * NM_TO_CM


def series_terms(z, count):
    return [(-1) ** n * z ** (2 * n + 1)
            / (2 ** n * math.factorial(n) * (2 * n + 1)) for n in range(count)]


def outside_series(z, count=40):
    return 0.5 - sum(series_terms(z, count)) / math.sqrt(2 * math.pi)


# Gaussian area: quadrature of the profile against the series
far = 12 * s
assert abs(area_fraction(R - far, R) + area_fraction(R, R + far) - 1) < 1e-8
f = area_fraction(R - far, 0.0)
assert abs(f - outside_series(r)) < 1e-8
assert round(100 * f, 1) == 6.7
assert abs(area_fraction(150 - 1200, 0.0, 150.0, 100.0) - f) < 1e-8
for z in (1.4, 1.6):
    assert abs(area_fraction(z * s - far, 0.0, z * s, s)
               - outside_series(z)) < 1e-8
terms = series_terms(r, 9)
assert all(abs(terms[n + 1]) < abs(terms[n]) for n in range(8))
f_hand = outside_series(r, 8)
hand_bound = abs(terms[8]) / math.sqrt(2 * math.pi)
assert abs(f_hand - f) < hand_bound

# Mean depth of the part inside the wafer
density_r = math.exp(-r * r / 2) / math.sqrt(2 * math.pi)
mean_inside = R + s * density_r / (1 - outside_series(r))
first_moment = quad(lambda x: x * profile(x), 0, R + far)[0]
zeroth_moment = quad(profile, 0, R + far)[0]
assert abs(first_moment / zeroth_moment - mean_inside) < 1e-6

# Skewed profiles with the same mean and spread (shifted gamma, shape 16)
shape = 16
root = math.sqrt(shape)


def skew_density(t, sign):
    return root * gamma.pdf(shape + sign * root * t, shape)


def gamma_upper(x):
    return sum(math.exp(-x) * x ** j / math.factorial(j) for j in range(shape))


skew_out = {}
for sign in (1, -1):
    lo, hi = (-4, 12) if sign == 1 else (-12, 4)
    moments = [quad(lambda t: t ** k * skew_density(t, sign), lo, hi,
                    points=[0], limit=200)[0] for k in range(4)]
    assert np.allclose(moments, [1, 0, 1, sign * 0.5], atol=1e-6)
    skew_out[sign] = quad(lambda t: skew_density(t, sign), lo, -r,
                          limit=200)[0]
    upper = gamma_upper(shape - sign * root * r)
    finite_sum = 1 - upper if sign == 1 else upper
    assert abs(skew_out[sign] - finite_sum) < 1e-7

# Surface oxide and sputtering
oxide = 1.0
in_oxide = area_fraction(0.0, oxide)
assert abs(in_oxide - (outside_series((R - oxide) / s)
                       - outside_series(r))) < 1e-8
lattice_cm = 100 * physical_constants["lattice parameter of silicon"][0]
n_si = 8 / lattice_cm ** 3
sputter_yield = 0.2
recession = sputter_yield * Q / n_si / NM_TO_CM
in_sputtered = area_fraction(0.0, recession)

# Random flight in an infinite medium: equal steps, first step straight in,
# Henyey-Greenstein scattering with mean cosine g after every step.
steps = 20


def flight_moments(g):
    mean = sum(g ** k for k in range(steps))
    second = sum(g ** abs(i - j) * (1 + 2 * g ** (2 * min(i, j))) / 3
                 for i in range(steps) for j in range(steps))
    return mean, math.sqrt(second - mean ** 2)


def ratio_error(g):
    mean, spread = flight_moments(g)
    return mean / spread - r


g = brentq(ratio_error, 0.3, 0.99)
rand = np.random.default_rng(7)
ions = 200000
mu = np.ones(ions)
x = np.zeros(ions)
crossed = np.zeros(ions, dtype=bool)
for _ in range(steps):
    x += mu
    crossed |= x < 0
    xi = rand.random(ions)
    c = (1 + g * g - ((1 - g * g) / (1 - g + 2 * g * xi)) ** 2) / (2 * g)
    c = np.clip(c, -1, 1)
    phi = 2 * math.pi * rand.random(ions)
    mu = mu * c + np.sqrt((1 - mu ** 2) * (1 - c ** 2)) * np.cos(phi)
    mu = np.clip(mu, -1, 1)
mean_th, spread_th = flight_moments(g)
assert abs(x.mean() - mean_th) < 6 * spread_th / math.sqrt(ions)
assert abs(x.std() / spread_th - 1) < 0.015
stopped_out = np.mean(x < 0)
crossed_any = np.mean(crossed)
returned = np.mean(crossed & (x >= 0))
flight_skew = np.mean(((x - x.mean()) / x.std()) ** 3)
# The returning group must stand clear of counting noise
assert returned * ions > 100

peak = profile(R)
print(f"projected range R = {R:.1f} nm")
print(f"straggle s = {s:.1f} nm")
print(f"ratio R/s = {r:.2f}")
print(f"total area (dose) Q = {Q:.2e} cm^-2")
for n, term in enumerate(terms):
    print(f"series term n={n}: {term:+.6f}")
print(f"sum of terms n=0..7 = {sum(terms[:8]):.6f}")
print(f"that sum / sqrt(2 pi) = {sum(terms[:8])/math.sqrt(2*math.pi):.6f}")
print(f"outside fraction from 8 terms = {f_hand:.6f}")
print(f"error bound of 8 terms = {hand_bound:.1e}")
print(f"outside fraction by quadrature = {f:.6f}")
print(f"outside fraction = {100*f:.2f} percent of total area")
print(f"share of the shallow half = {200*f:.2f} percent")
print(f"dose outside = {f*Q:.3e} cm^-2")
print(f"dose inside = {(1-f)*Q:.3e} cm^-2")
print(f"peak concentration = {peak:.3e} cm^-3")
print(f"surface concentration = {profile(0):.3e} cm^-3")
print(f"surface/peak = {profile(0)/peak:.4f}")
print(f"mean depth of part inside = {mean_inside:.3f} nm")
print(f"renormalizing factor 1/(1-f) = {1/(1-f):.4f}")
print(f"peak if retained dose is Q = {peak/(1-f):.3e} cm^-3")
print(f"outside at R/s=1.4: {100*outside_series(1.4):.2f} percent")
print(f"outside at R/s=1.6: {100*outside_series(1.6):.2f} percent")
print(f"outside, skewness +0.5: {100*skew_out[1]:.2f} percent")
print(f"outside, skewness -0.5: {100*skew_out[-1]:.2f} percent")
print(f"oxide thickness = {oxide:.1f} nm")
print(f"share of Q in oxide = {100*in_oxide:.2f} percent")
print(f"silicon atom density = {n_si:.3e} cm^-3")
print(f"sputter yield (rough) = {sputter_yield:.1f} atoms per ion")
print(f"surface recession = {recession:.3f} nm")
print(f"share of Q in removed layer = {100*in_sputtered:.2f} percent")
print(f"flight: steps = {steps}, ions = {ions}")
print(f"flight: mean scattering cosine = {g:.4f}")
print(f"flight: sampled mean/spread = {x.mean()/x.std():.3f}")
print(f"flight: skewness = {flight_skew:.2f}")
print(f"flight: stopped outside = {100*stopped_out:.2f} percent")
print(f"flight: ever crossed surface = {100*crossed_any:.2f} percent")
print(f"flight: crossed and returned = {100*returned:.2f} percent")
print("all good")
```

Running it gives:

```
projected range R = 6.0 nm
straggle s = 4.0 nm
ratio R/s = 1.50
total area (dose) Q = 1.00e+15 cm^-2
series term n=0: +1.500000
series term n=1: -0.562500
series term n=2: +0.189844
series term n=3: -0.050851
series term n=4: +0.011124
series term n=5: -0.002048
series term n=6: +0.000325
series term n=7: -0.000045
series term n=8: +0.000006
sum of terms n=0..7 = 1.085848
that sum / sqrt(2 pi) = 0.433191
outside fraction from 8 terms = 0.066809
error bound of 8 terms = 2.2e-06
outside fraction by quadrature = 0.066807
outside fraction = 6.68 percent of total area
share of the shallow half = 13.36 percent
dose outside = 6.681e+13 cm^-2
dose inside = 9.332e+14 cm^-2
peak concentration = 9.974e+20 cm^-3
surface concentration = 3.238e+20 cm^-3
surface/peak = 0.3247
mean depth of part inside = 6.555 nm
renormalizing factor 1/(1-f) = 1.0716
peak if retained dose is Q = 1.069e+21 cm^-3
outside at R/s=1.4: 8.08 percent
outside at R/s=1.6: 5.48 percent
outside, skewness +0.5: 4.87 percent
outside, skewness -0.5: 7.69 percent
oxide thickness = 1.0 nm
share of Q in oxide = 3.88 percent
silicon atom density = 4.994e+22 cm^-3
sputter yield (rough) = 0.2 atoms per ion
surface recession = 0.040 nm
share of Q in removed layer = 0.13 percent
flight: steps = 20, ions = 200000
flight: mean scattering cosine = 0.9229
flight: sampled mean/spread = 1.511
flight: skewness = -0.96
flight: stopped outside = 9.64 percent
flight: ever crossed surface = 10.67 percent
flight: crossed and returned = 1.03 percent
all good
```
